**Series resistance in point-contact Andreev spectroscopy**

A contact of normal resistance R_N and true zero-bias conductance ratio g, in series with R_s, shows the ratio g_m = g(1 + s)/(1 + gs), where s = R_s/R_N. For R_N = 10 ohm, R_s = 2 ohm and g = 1.4 the output gives g_m = 1.3125, so the polarization P = 1 − g/2 is read as 0.344 instead of 0.300. The program asserts the channel-counting law and its extension above the gap against scattering matrices with 13 majority and 7 minority channels and random mode mixing. It also integrates a nonlinear current-voltage curve, solves the series circuit by root finding, and asserts that the resulting slopes agree with the formulas for P = 0.3 and P = 0.7. Further assertions cover the shifted gap edge, thermal smearing, the barrier formula, and the Sharvin and spreading resistances. For the example's rough niobium parameters, a temperature of 4.2 K shifts P by only 0.003 if there is no barrier, while at zero temperature a barrier of strength Z = 0.2 lowers the P implied by the true ratio to 0.215. The spreading resistance is estimated as 1.92 ohm from the diffusive formula for a thick conductor, which is too high here because the mean free path is about three times the contact radius. If this value is added to R_s and taken as equal at both biases, the series error grows from 0.044 to 0.071.

## Program and output

```python
"""Series resistance in point-contact Andreev spectroscopy.

Result under test: a contact of normal resistance R_N and true ratio
g = G(0)/G_N, with a constant R_s in series, shows the ratio
    g_m = g (1 + s) / (1 + g s),   s = R_s / R_N,
so P = 1 - g/2 is misread by g s (g - 1) / (2 (1 + g s)).
P = (N_up - N_dn)/(N_up + N_dn) is the imbalance of open spin channels.
Energies are in meV, voltages in mV, resistances in ohm, currents in mA.
The superconducting gap is GAP; Z is the dimensionless barrier strength.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge, h as planck
from scipy.integrate import quad
from scipy.optimize import brentq

R_N, R_S, G_TRUE = 10.0, 2.0, 1.4
GAP, TEMPERATURE = 1.5, 4.2
BARRIER_Z, REFERENCE_MV = 0.2, 5.0
RHO, RHO_L = 5e-8, 1e-15          # ohm m and ohm m^2, rough sizes
kT = k_boltzmann * TEMPERATURE / charge * 1e3


def measured_ratio(g, r_n, r_s):
    s = r_s / r_n
    return g * (1 + s) / (1 + g * s)


def polarization_error(g, r_n, r_s):
    s = r_s / r_n
    return g * s * (g - 1) / (2 * (1 + g * s))


def contact_ratio(energy, pol):
    """Conductance of the clean contact over its normal value."""
    energy = abs(energy)
    if energy <= GAP:
        return 2 * (1 - pol)
    root = np.sqrt(energy**2 - GAP**2)
    x = (energy - root) / (energy + root)
    return 1 + (1 - pol) * x - pol * x**2


def barrier_factor(z):
    """Zero-bias ratio of an unpolarized contact with barrier z."""
    return 2 * (1 + z**2) / (1 + 2 * z**2)**2


# --- Scattering matrices: ferromagnet, normal spacer, superconductor ---
rng = np.random.default_rng(7)


def random_unitary(n):
    a = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return np.linalg.qr(a)[0]


def interface(n_open, n_modes, transmission, mix):
    """Blocks r, t, t', r' for one spin; closed modes reflect fully."""
    t = np.zeros((n_modes, n_open), complex)
    t[:n_open, :n_open] = np.sqrt(transmission) * np.eye(n_open)
    r = np.sqrt(1 - transmission) * np.eye(n_open)
    r_back = np.eye(n_modes, dtype=complex)
    r_back[:n_open, :n_open] = -r
    left = random_unitary(n_modes) if mix else np.eye(n_modes)
    right = random_unitary(n_modes) if mix else np.eye(n_modes)
    blocks = (r, left @ t, t.T @ right, left @ r_back @ right)
    full = np.block([[blocks[0], blocks[2]], [blocks[1], blocks[3]]])
    assert np.allclose(full.conj().T @ full, np.eye(len(full)))
    return blocks


def spin_conductance(electron, hole, alpha):
    """Conductance (e^2/h) for incident electrons of one spin."""
    r, t, t_back, r_back = electron
    hole_out, hole_back = hole[2].conj(), hole[3].conj()
    loop = np.eye(len(r_back)) - alpha**2 * r_back @ hole_back
    forward = np.linalg.solve(loop, t)
    r_he = alpha * hole_out @ forward
    r_ee = r + alpha**2 * t_back @ hole_back @ forward
    return (len(r) - np.linalg.norm(r_ee)**2
            + np.linalg.norm(r_he)**2)


def scattering_ratio(energy, n_up, n_dn, transmission=1.0, mix=True):
    up = interface(n_up, n_up, transmission, mix)
    dn = interface(n_dn, n_up, transmission, mix)
    if energy < GAP:
        alpha = np.exp(-1j * np.arccos(energy / GAP))
    else:
        alpha = (energy - np.sqrt(energy**2 - GAP**2)) / GAP
    total = (spin_conductance(up, dn, alpha)
             + spin_conductance(dn, up, alpha))
    normal = np.linalg.norm(up[1])**2 + np.linalg.norm(dn[1])**2
    return total / normal


N_UP, N_DN = 13, 7
p_channels = (N_UP - N_DN) / (N_UP + N_DN)
g_scattering = scattering_ratio(0.0, N_UP, N_DN)
assert abs(g_scattering - 2 * (1 - p_channels)) < 1e-10
for energy in (0.5 * GAP, 1.05 * GAP, 1.5 * GAP, 3 * GAP):
    direct = scattering_ratio(energy, N_UP, N_DN)
    assert abs(direct - contact_ratio(energy, p_channels)) < 1e-10
for z in (0.1, BARRIER_Z, 0.7):
    direct = scattering_ratio(0.0, N_UP, N_DN, 1 / (1 + z**2), False)
    assert abs(direct - (1 - p_channels) * barrier_factor(z)) < 1e-10


# --- Circuit: integrate I(V), then solve for the current at total bias ---
def contact_current(v, pol):
    below = 2 * (1 - pol) * min(v, GAP)
    if v <= GAP:
        return below / R_N
    # energy = GAP cosh(u) removes the square-root edge

    def integrand(u):
        return contact_ratio(GAP * np.cosh(u), pol) * GAP * np.sinh(u)
    above = quad(integrand, 0, np.arccosh(v / GAP),
                 epsabs=1e-11, epsrel=1e-11, limit=200)[0]
    return (below + above) / R_N


def circuit_current(total, pol):
    v = brentq(lambda w: w + R_S * contact_current(w, pol) - total,
               0, total, xtol=1e-13)
    return contact_current(v, pol)


def circuit_slope(total, pol, step):
    return (circuit_current(total + step, pol)
            - circuit_current(total - step, pol)) / (2 * step)


simulated = {}
for pol in (0.3, 0.7):
    low = circuit_slope(0.2, pol, 0.1)
    high = circuit_slope(400.0, pol, 1.0)
    simulated[pol] = low / high
    g = 2 * (1 - pol)
    # the finite high bias leaves a small excess conductance
    assert abs(low / high - measured_ratio(g, R_N, R_S)) < 1e-4
    seen_error = (1 - low / high / 2) - pol
    assert abs(seen_error - polarization_error(g, R_N, R_S)) < 1e-4
    s = R_S / R_N
    recovered = (low / high) / (1 + s - s * low / high)
    assert abs(recovered - g) < 2e-4
assert polarization_error(1.4, R_N, R_S) > 0
assert polarization_error(0.6, R_N, R_S) < 0

p_true = 1 - G_TRUE / 2
g_meas = measured_ratio(G_TRUE, R_N, R_S)
p_meas = 1 - g_meas / 2
p_error = p_meas - p_true
assert round(g_meas, 2) == 1.31

edge = GAP * (1 + G_TRUE * R_S / R_N)
flat = circuit_slope(0.2, p_true, 0.1)
inside = circuit_slope(0.99 * edge, p_true, 1e-3)
outside = circuit_slope(1.01 * edge, p_true, 1e-3)
assert abs(inside / flat - 1) < 1e-7
assert outside / flat < 0.99

# --- Thermal smearing at zero bias ---


def thermal_weight(energy):
    return 1 / (4 * kT * np.cosh(energy / (2 * kT))**2)


g_thermal = 2 * sum(
    quad(lambda en: contact_ratio(en, p_true) * thermal_weight(en),
         a, b, epsabs=1e-11, limit=200)[0]
    for a, b in ((0, GAP), (GAP, 2 * GAP), (2 * GAP, 40 * kT)))
grid = np.linspace(-15, 15, 60001)
ratio_grid = np.array([contact_ratio(en, p_true) for en in grid])


def smeared_current(v):
    window = 1 / (np.exp((grid - v) / kT) + 1) - 1 / (np.exp(grid / kT) + 1)
    return np.sum(ratio_grid * window) * (grid[1] - grid[0])


dv = 1e-3
slope = (smeared_current(dv) - smeared_current(-dv)) / (2 * dv)
assert abs(slope - g_thermal) < 1e-5
thermal_shift = (1 - g_thermal / 2) - p_true

# --- Weak barrier and finite reference voltage ---
factor = barrier_factor(BARRIER_Z)
p_barrier = 1 - G_TRUE / factor
p_barrier_meas = 1 - g_meas / factor
g_reference = contact_ratio(REFERENCE_MV, p_true)
reference_shift = (1 - G_TRUE / g_reference / 2) - p_true

# --- Contact size and spreading resistance ---
radius = np.sqrt(4 * RHO_L / (3 * np.pi * R_N))
free_path = RHO_L / RHO
# orifice flux and bulk conductivity as averages over the Fermi sphere
flux = quad(lambda mu: mu / 2, 0, 1)[0]
bulk = quad(lambda mu: mu**2 / 2, -1, 1)[0]
sharvin = RHO_L * bulk / (flux * np.pi * radius**2)
assert abs(sharvin / R_N - 1) < 1e-10


def disc_resistance(offset):
    """Potential over current for a disc electrode (rho = radius = 1)."""
    def chord(phi):
        mid = -offset * np.cos(phi)
        half = np.sqrt(1 - (offset * np.sin(phi))**2)
        return quad(lambda s: 1 / np.sqrt(s - (mid - half)),
                    0, mid + half, weight='alg', wvar=(0, -0.5))[0]
    potential = quad(chord, 0, 2 * np.pi)[0] / (2 * np.pi)
    current = 2 * np.pi * quad(lambda q: np.sin(q), 0, np.pi / 2)[0]
    return potential / current


for offset in (0.0, 0.5):
    assert abs(disc_resistance(offset) - 0.25) < 1e-6
spreading = RHO / (4 * radius)
error_spreading = polarization_error(G_TRUE, R_N, R_S + spreading)

# --- Two other readings of "10 ohm" ---
zero_bias_reading = (G_TRUE * 10 + R_S) / (10 + R_S)
total_reading = 10 / ((10 - R_S) / G_TRUE + R_S)

print(f"contact normal resistance: {R_N:.1f} ohm")
print(f"series resistance: {R_S:.1f} ohm")
print(f"true conductance ratio: {G_TRUE:.2f}")
print(f"contact resistance at zero bias: {R_N / G_TRUE:.4f} ohm")
print(f"measured resistance, high bias: {R_N + R_S:.4f} ohm")
print(f"measured resistance, zero bias: {R_N / G_TRUE + R_S:.4f} ohm")
print(f"measured ratio, formula: {g_meas:.4f}")
print(f"measured ratio, simulated circuit: {simulated[0.3]:.4f}")
print(f"true polarization: {p_true:.4f}")
print(f"apparent polarization: {p_meas:.5f}")
print(f"polarization error: {p_error:+.5f}")
print(f"error relative to true value: {100 * p_error / p_true:.1f} %")
for r_s in (0.5, 1.0, 2.0, 5.0):
    err = polarization_error(G_TRUE, R_N, r_s)
    print(f"error for series {r_s:.1f} ohm: {err:+.4f}")
print(f"error for true P = 0.7, series {R_S:.1f} ohm: "
      f"{polarization_error(0.6, R_N, R_S):+.4f}")
print(f"ratio if 10 ohm is the zero-bias value: {zero_bias_reading:.4f}")
print(f"ratio if 10 ohm includes the series part: {total_reading:.4f}")
print(f"channels in scattering test: {N_UP} up, {N_DN} down")
print(f"ratio from scattering matrices: {g_scattering:.4f}")
print(f"superconducting gap (rough, Nb): {GAP:.2f} meV")
print(f"gap edge on total voltage axis: {edge:.2f} mV")
print(f"temperature: {TEMPERATURE:.1f} K")
print(f"thermal energy kT: {kT:.3f} meV")
print(f"thermally smeared true ratio: {g_thermal:.4f}")
print(f"polarization shift from temperature: {thermal_shift:+.4f}")
print(f"barrier strength Z: {BARRIER_Z:.2f}")
print(f"unpolarized ratio with this barrier, zero temperature: {factor:.4f}")
print(f"P implied by true ratio with barrier: {p_barrier:.4f}")
print(f"P implied by measured ratio with barrier: {p_barrier_meas:.4f}")
print(f"series error with barrier: {p_barrier_meas - p_barrier:+.4f}")
print(f"reference voltage across contact: {REFERENCE_MV:.1f} mV")
print(f"conductance there over normal value: {g_reference:.4f}")
print(f"polarization shift from reference: {reference_shift:+.4f}")
print(f"film resistivity (rough): {RHO * 1e8:.1f} microohm cm")
print(f"resistivity times free path (rough): {RHO_L:.1e} ohm m^2")
print(f"open channels, both spins: {planck / charge**2 / R_N:.0f}")
print(f"Sharvin contact radius: {radius * 1e9:.1f} nm")
print(f"mean free path: {free_path * 1e9:.0f} nm")
print(f"mean free path over radius: {free_path / radius:.1f}")
print(f"spreading resistance, diffusive half space: {spreading:.2f} ohm")
print(f"error if spreading adds to series: {error_spreading:+.4f}")
print("done: every assertion held")
```

Printed output:

```
contact normal resistance: 10.0 ohm
series resistance: 2.0 ohm
true conductance ratio: 1.40
contact resistance at zero bias: 7.1429 ohm
measured resistance, high bias: 12.0000 ohm
measured resistance, zero bias: 9.1429 ohm
measured ratio, formula: 1.3125
measured ratio, simulated circuit: 1.3125
true polarization: 0.3000
apparent polarization: 0.34375
polarization error: +0.04375
error relative to true value: 14.6 %
error for series 0.5 ohm: +0.0131
error for series 1.0 ohm: +0.0246
error for series 2.0 ohm: +0.0437
error for series 5.0 ohm: +0.0824
error for true P = 0.7, series 2.0 ohm: -0.0214
ratio if 10 ohm is the zero-bias value: 1.3333
ratio if 10 ohm includes the series part: 1.2963
channels in scattering test: 13 up, 7 down
ratio from scattering matrices: 1.4000
superconducting gap (rough, Nb): 1.50 meV
gap edge on total voltage axis: 1.92 mV
temperature: 4.2 K
thermal energy kT: 0.362 meV
thermally smeared true ratio: 1.3937
polarization shift from temperature: +0.0031
barrier strength Z: 0.20
unpolarized ratio with this barrier, zero temperature: 1.7833
P implied by true ratio with barrier: 0.2149
P implied by measured ratio with barrier: 0.2640
series error with barrier: +0.0491
reference voltage across contact: 5.0 mV
conductance there over normal value: 1.0163
polarization shift from reference: +0.0113
film resistivity (rough): 5.0 microohm cm
resistivity times free path (rough): 1.0e-15 ohm m^2
open channels, both spins: 2581
Sharvin contact radius: 6.5 nm
mean free path: 20 nm
mean free path over radius: 3.1
spreading resistance, diffusive half space: 1.92 ohm
error if spreading adds to series: +0.0709
done: every assertion held
```
